# Lee-Low-Pines transformations: energy bound and variational mass of the Fröhlich polaron: a program that tests the result

```python
"""
Result under test: for the Froehlich polaron the two Lee-Low-Pines
transformations give E0 <= -alpha*hbar*omega at every coupling alpha, and
the variational mass m*(1 + alpha/6).
Reduced units: hbar = omega = 2m = 1 (energy hbar*omega, length
r_p = sqrt(hbar/(2 m omega)), momentum hbar/r_p).
P: total momentum; f: phonon displacement; G: momentum of the phonon cloud;
u = P - G: mean electron momentum; k = tan(theta) maps all k to a finite range.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, trapezoid
from scipy.linalg import expm
from scipy.optimize import minimize, minimize_scalar, brentq

pi = np.pi


# ---------- two-mode model, wavevectors +1 and -1 ----------
def phonons(levels):
    b = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
    one = np.eye(levels)
    return np.kron(b, one), np.kron(one, b)


def transformed_h(P, g, levels):
    a1, a2 = phonons(levels)
    n1, n2 = a1.T @ a1, a2.T @ a2
    recoil = P * np.eye(levels**2) - n1 + n2
    return recoil @ recoil + n1 + n2 + g * (a1 + a1.T + a2 + a2.T)


def original_h(offset, g, levels, jmax):
    a1, a2 = phonons(levels)
    j = np.arange(-jmax, jmax + 1)
    raise_p = np.eye(len(j), k=-1)          # exp(i x) on plane waves
    h = np.kron(np.diag((offset + j)**2), np.eye(levels**2))
    h += np.kron(np.eye(len(j)), a1.T @ a1 + a2.T @ a2)
    c = g * np.kron(raise_p, a1) + g * np.kron(raise_p.T, a2)
    return h + c + c.T


full = np.linalg.eigvalsh(original_h(0.3, 0.7, 7, 10))[:6]
blocks = np.sort(np.concatenate(
    [np.linalg.eigvalsh(transformed_h(0.3 + Q, 0.7, 7))
     for Q in range(-4, 5)]))[:6]
first_error = np.max(np.abs(full - blocks))
assert first_error < 1e-9

# coherent-state expectation from matrices against the displaced formula
levels, g, P = 20, 0.7, 0.4
f1, f2 = 0.5 + 0.2j, -0.3 + 0.1j
b = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
state = np.kron(expm(f1 * b.T - np.conj(f1) * b)[:, 0],
                expm(f2 * b.T - np.conj(f2) * b)[:, 0])
by_matrix = np.vdot(state, transformed_h(P, g, levels) @ state).real
A1, A2 = abs(f1)**2, abs(f2)**2
by_formula = (P - A1 + A2)**2 + 2 * (A1 + A2) + 2 * g * (f1 + f2).real
assert abs(by_matrix - by_formula) < 1e-8

# the bound against diagonalization; a finite phonon basis only raises
# the diagonalized energy, so the comparison is on the safe side
toy = []
for g in (0.3, 1.0, 2.0, 3.0):
    exact = np.linalg.eigvalsh(transformed_h(0.0, g, 24))[0]
    bound = -sum(g**2 / (1 + k**2) for k in (1, -1))
    assert exact < bound
    toy.append((g, exact, bound))

# ---------- continuum: direct minimization over the displacements ----------
x, wx = np.polynomial.legendre.leggauss(28)
theta, wtheta = pi / 4 * (x + 1), pi / 4 * wx
mu, wmu = np.polynomial.legendre.leggauss(18)
S = np.outer(np.sin(theta) * np.cos(theta), mu).ravel()
C2 = np.outer(np.cos(theta)**2, np.ones_like(mu)).ravel()
W = np.outer(wtheta, wmu).ravel() / pi
rng = np.random.default_rng(3)


def direct(alpha, P):
    """Minimum energy, cloud momentum and phonon number, random start."""
    root = np.sqrt(alpha * W)

    def energy(y):
        v = P - S @ y**2
        return (v**2 + y @ y - 2 * root @ y,
                2 * y - 2 * root - 4 * v * S * y)
    r = minimize(energy, root * rng.uniform(0, 2, len(root)), jac=True,
                 method="L-BFGS-B",
                 options=dict(ftol=1e-15, gtol=1e-9, maxiter=3000))
    return r.fun, S @ r.x**2, C2 @ r.x**2


def llp(alpha, P):
    """Derived solution: electron momentum u and energy."""
    def slope(u):
        return 1 / (u * np.sqrt(1 - u * u)) - np.arcsin(u) / u**2
    u = brentq(lambda u: u + alpha / 2 * slope(u) - P, 1e-4, 1 - 1e-12)
    return u, 2 * u * P - u * u - alpha * np.arcsin(u) / u


q = 0.7
raw = dblquad(lambda k, m: 1 / (1 + k * k - 2 * k * q * m) / pi,
              -1, 1, 0, np.inf)[0]
assert abs(raw - np.arcsin(q) / q) < 1e-6

cases = []
for alpha, P in ((0.6, 0.5), (2.0, 0.8), (6.0, 1.0)):
    e, G, _ = direct(alpha, P)
    u, ed = llp(alpha, P)
    assert abs(e - ed) < 1e-6 and abs(P - G - u) < 1e-4
    cases.append((alpha, P, u, e, ed))

masses = []
for alpha in (0.5, 2.0, 6.0, 12.0):
    e0, _, number = direct(alpha, 0.0)
    assert abs(e0 + alpha) < 1e-8 and abs(number - alpha / 2) < 1e-5
    dP = 0.05
    ratio = dP**2 / (direct(alpha, dP)[0] - e0)
    # the quartic term of E(P) changes the ratio by about 1e-4 at this dP
    assert abs(ratio / (1 + alpha / 6) - 1) < 5e-4
    masses.append((alpha, e0, number, ratio))

# ---------- accuracy: two-phonon correction and localized state ----------
x, wx = np.polynomial.legendre.leggauss(80)
t, wt = pi / 4 * (x + 1), pi / 4 * wx
s1, c1, w1 = np.sin(t)[:, None, None], np.cos(t)[:, None, None], wt[:, None, None]
s2, c2, w2 = np.sin(t)[None, :, None], np.cos(t)[None, :, None], wt[None, :, None]
m3, w3 = x[None, None, :], wx[None, None, :]
pair = -4 / pi**2 * np.sum(
    w1 * w2 * w3 * (s1 * s2 * m3 * c1 * c2)**2
    / (c1**2 + c2**2 + 2 * s1 * s2 * c1 * c2 * m3))
closed = -(2 * np.log(1 + np.sqrt(2)) - 1.5 * np.log(2) - 1 / np.sqrt(2))
assert abs(pair - closed) < 2e-5      # quadrature error at the large-k corner

r = np.linspace(0, 8, 801)
density = 4 * r**2 * np.exp(-r**2) / np.sqrt(pi)
kap = np.linspace(0, 12, 601)
form = np.array([trapezoid(density * np.sinc(k * r / pi), r) for k in kap])
kinetic = trapezoid(density * r**2, r)
attraction = 2 / pi * trapezoid(form**2, kap)


def gaussian(alpha):
    return minimize_scalar(lambda b: kinetic * b**2 - alpha * attraction * b,
                           bounds=(0, 20), method="bounded").fun


assert abs(gaussian(12.0) + 144 / (3 * pi)) < 1e-4
crossing = brentq(lambda a: gaussian(a) + a, 5, 15)
assert abs(crossing - 3 * pi) < 1e-3

# ---------- AlN, rough typical parameters; energies eV, lengths nm ----------
m_rel, hw, eps_inf, eps_st = 0.30, 0.11, 4.6, 8.5
gap, a_lat, c_lat = 6.0, 0.31, 0.50
mass = m_rel * sc.m_e
h2m = sc.hbar**2 / (2 * mass) / sc.e * 1e18
coul = sc.e / (4 * pi * sc.epsilon_0) * 1e9
rp = np.sqrt(h2m / hw)
kappa = 1 / eps_inf - 1 / eps_st
alpha = coul * kappa / (2 * rp * hw)
strength = hw * 4 * pi * coul * kappa / 2       # |V_k|^2 k^2 volume
shift = -quad(lambda k: strength / (2 * pi**2) / (hw + h2m * k * k),
              0, np.inf)[0]
assert abs(shift + alpha * hw) < 1e-8
Pc = brentq(lambda p: llp(alpha, p)[1] + alpha - 1, 0.3, 5)

# neglected effects
cell = np.sqrt(3) / 2 * a_lat**2 * c_lat / 2    # volume per formula unit
kz = (6 * pi**2 / cell)**(1 / 3)
K, gr = kz * rp, gap / hw
zone = 2 / pi * quad(lambda k: 1 / (1 + k * k), 0, K)[0]
kane = 2 / pi * quad(lambda k: 1 / (
    1 + gr / 2 * (np.sqrt(1 + 4 * k * k / gr) - 1)), 0, K)[0]
aniso = dblquad(lambda k, m: 2 / pi / (1 + k * k * (1 - m * m + m * m / 1.1)),
                0, 1, 0, np.inf)[0]
D, rho, sound, kem2 = 9.0, 3200.0, 1.1e4, 0.05
kzm = kz * 1e9


def acoustic(matrix2):
    def integrand(y):
        k = y * kzm
        den = sc.hbar * sound * k + (sc.hbar * k)**2 / (2 * mass)
        return -kzm * k * k * matrix2(k) / den / (2 * pi**2) / sc.e
    return quad(integrand, 1e-9, 1)[0]


deform = acoustic(lambda k: (D * sc.e)**2 * sc.hbar * k / (2 * rho * sound))
piezo = acoustic(lambda k: kem2 * sc.e**2 * sc.hbar * sound
                 / (2 * eps_st * sc.epsilon_0 * k))
# phonon absorption at the band bottom: real part 0, imaginary part pi/2
d = 0.01
parts = []
for fn in (lambda k: (k*k - 1) / ((k*k - 1)**2 + d*d),
           lambda k: d / ((k*k - 1)**2 + d*d)):
    parts.append(quad(fn, 0, 4, points=[0.98, 1, 1.02], limit=400)[0]
                 + quad(fn, 4, np.inf)[0])
assert abs(parts[0]) < d and abs(parts[1] - pi / 2) < d
carriers = 1e17
plasma = sc.hbar * np.sqrt(carriers * 1e6 * sc.e**2 / (
    sc.epsilon_0 * eps_inf * mass)) / sc.e
Nc = 2 * (mass * sc.k * 300 / (2 * pi * sc.hbar**2))**1.5 * 1e-6

print(f"Two-mode spectra before/after, largest difference: {first_error:.1e}")
print(f"Two-mode coherent energy, matrix and formula: {by_matrix:.6f} {by_formula:.6f}")
for g, e, bd in toy:
    print(f"Two-mode g={g:.1f}: diagonalized {e:.5f}, bound {bd:.5f} (hbar omega)")
print("Direct minimum; P and u in hbar/r_p, E in hbar omega:")
for a, P, u, e, ed in cases:
    print(f" alpha={a:.1f} P={P:.1f}: u={u:.5f} E direct={e:.6f} derived={ed:.6f}")
print("Direct minimum at and near P=0:")
for a, e, n, mr in masses:
    print(f" alpha={a:.1f}: E={e:.6f} phonons={n:.4f} m*/m={mr:.4f} (1+alpha/6={1+a/6:.4f})")
print(f"Two-phonon correction / alpha^2: {pair:.5f} hbar omega")
print(f"Gaussian state energy / alpha^2: {gaussian(12.0)/144:.5f} hbar omega")
print(f"Gaussian state beats -alpha above alpha = {crossing:.3f}")
print(f"AlN rough inputs: m={m_rel:.2f} m_e, phonon {hw:.2f} eV, eps {eps_inf}, {eps_st}")
print(f"Polaron radius r_p: {rp:.3f} nm")
print(f"Coupling alpha: {alpha:.4f}")
print(f"Energy bound relative to band edge: {shift:.4f} eV = {1000*shift:.1f} meV")
print(f"Mass ratio m*/m: {1+alpha/6:.4f}; m*: {m_rel*(1+alpha/6):.4f} m_e")
print(f"Phonons in cloud: {alpha/2:.3f}")
print(f"E(P) reaches E(0)+hbar omega at P r_p/hbar={Pc:.4f}, P/hbar={Pc/rp:.3f} 1/nm")
print("Neglected effects, AlN:")
print(f" two-phonon correction: {1000*pair*alpha**2*hw:.3f} meV")
print(f" rough cell a={a_lat:.2f} nm, c={c_lat:.2f} nm; zone radius {kz:.2f} 1/nm")
print(f" finite zone: shift times {zone:.4f}")
print(f" nonparabolic band, gap {gap:.1f} eV: further factor {kane/zone:.4f}")
print(f" axial mass 10% heavier: shift times {aniso:.4f}")
print(f" acoustic inputs: D={D:.0f} eV, density {rho/1000:.1f} g/cm3, sound {sound/1000:.0f} km/s")
print(f" acoustic deformation shift, T=0: {1000*deform:.2f} meV")
print(f" piezoelectric shift, T=0, coupling K^2={kem2:.2f}: {1000*piezo:.2f} meV")
for T in (300, 600):
    n = 1 / np.expm1(hw * sc.e / (sc.k * T))
    print(f" {T} K: occupation {n:.4f}, extra shift {1000*n*shift:.2f} meV, "
          f"width {2000*alpha*n*hw:.2f} meV")
print(f" carriers {carriers:.0e} cm^-3: plasma energy {1000*plasma:.1f} meV, "
      f"squared ratio to phonon {(plasma/hw)**2:.4f}")
print(f" carriers / band density of states at 300 K: {carriers/Nc:.4f}")
print(f" field dropping hbar omega over r_p: {hw/rp*10:.2f} MV/cm")
print("verified")
```

Running it gives:

```
Two-mode spectra before/after, largest difference: 1.9e-13
Two-mode coherent energy, matrix and formula: 1.104100 1.104100
Two-mode g=0.3: diagonalized -0.09136, bound -0.09000 (hbar omega)
Two-mode g=1.0: diagonalized -1.16732, bound -1.00000 (hbar omega)
Two-mode g=2.0: diagonalized -5.77195, bound -4.00000 (hbar omega)
Two-mode g=3.0: diagonalized -14.36502, bound -9.00000 (hbar omega)
Direct minimum; P and u in hbar/r_p, E in hbar omega:
 alpha=0.6 P=0.5: u=0.44573 E direct=-0.374832 derived=-0.374832
 alpha=2.0 P=0.8: u=0.54896 E direct=-1.540186 derived=-1.540186
 alpha=6.0 P=1.0: u=0.44993 E direct=-5.526038 derived=-5.526038
Direct minimum at and near P=0:
 alpha=0.5: E=-0.500000 phonons=0.2500 m*/m=1.0834 (1+alpha/6=1.0833)
 alpha=2.0: E=-2.000000 phonons=1.0000 m*/m=1.3335 (1+alpha/6=1.3333)
 alpha=6.0: E=-6.000000 phonons=3.0000 m*/m=2.0003 (1+alpha/6=2.0000)
 alpha=12.0: E=-12.000000 phonons=6.0000 m*/m=3.0002 (1+alpha/6=3.0000)
Two-phonon correction / alpha^2: -0.01592 hbar omega
Gaussian state energy / alpha^2: -0.10610 hbar omega
Gaussian state beats -alpha above alpha = 9.425
AlN rough inputs: m=0.30 m_e, phonon 0.11 eV, eps 4.6, 8.5
Polaron radius r_p: 1.074 nm
Coupling alpha: 0.6076
Energy bound relative to band edge: -0.0668 eV = -66.8 meV
Mass ratio m*/m: 1.1013; m*: 0.3304 m_e
Phonons in cloud: 0.304
E(P) reaches E(0)+hbar omega at P r_p/hbar=1.0829, P/hbar=1.008 1/nm
Neglected effects, AlN:
 two-phonon correction: -0.646 meV
 rough cell a=0.31 nm, c=0.50 nm; zone radius 14.17 1/nm
 finite zone: shift times 0.9583
 nonparabolic band, gap 6.0 eV: further factor 1.0946
 axial mass 10% heavier: shift times 1.0158
 acoustic inputs: D=9 eV, density 3.2 g/cm3, sound 11 km/s
 acoustic deformation shift, T=0: -4.82 meV
 piezoelectric shift, T=0, coupling K^2=0.05: -0.85 meV
 300 K: occupation 0.0144, extra shift -0.96 meV, width 1.92 meV
 600 K: occupation 0.1352, extra shift -9.04 meV, width 18.08 meV
 carriers 1e+17 cm^-3: plasma energy 10.0 meV, squared ratio to phonon 0.0083
 carriers / band density of states at 300 K: 0.0243
 field dropping hbar omega over r_p: 1.02 MV/cm
verified
```
